\section*{How Many hBN Layers Screen Like Bulk? Thick-Cap Asymptotics}

\section{The error made by calling a thin cap bulk}

Suppose that the potential of a charge in a monolayer channel is calculated with bulk hexagonal boron nitride (hBN) above it, while the real cap has only a few layers. The calculation leaves out the field that crosses the cap and reaches the vacuum. Vacuum polarizes less than hBN, so the true potential is higher than the calculated one. A criterion for the cap thickness is needed, and the obvious one, $e^{-2qd}<0.05$ for wavevector $q$ and thickness $d$, gives the wrong number. At $1/q=1.5$ nm it asks for 6.75 layers, hence seven. It ignores that hBN polarizes more easily along its planes than across them, which makes the field die out faster with depth. With the anisotropy included, the crossing lies at about five layers.

The thick cap is treated here as an asymptotic problem. The leading term is the bulk result, and the first correction is one round trip of the field through the cap.

\section{The field in a uniaxial film}

A charge sheet of density $\sigma e^{iqx}$, with $q>0$, lies at $z=0$. The cap fills $0<z<d$. Above it is an isotropic medium of relative permittivity $\epsilon_t$, equal to 1 for vacuum. The response is taken as linear, local and static, and the interfaces as flat. The cap has relative permittivity $\epsilon_\parallel$ in the plane and $\epsilon_\perp$ along $z$.

Write the potential as $\phi(z)e^{iqx}$. There is no free charge inside the cap, so the displacement has zero divergence. Two derivatives along $x$ give $-q^2$, and therefore
\begin{equation}
\epsilon_\perp\phi''-\epsilon_\parallel q^2\phi=0 .
\end{equation}
The solutions are $e^{\pm\kappa z}$ with
\begin{equation}
\kappa=sq,\qquad s=\sqrt{\epsilon_\parallel/\epsilon_\perp}.
\end{equation}
When $\epsilon_\parallel>\epsilon_\perp$, the field decays faster than $e^{-qz}$. A second combination enters through the normal displacement:
\begin{equation}
\epsilon_\perp\kappa=q\,\epsilon_\perp\sqrt{\epsilon_\parallel/\epsilon_\perp}=q\,\epsilon_g,
\qquad \epsilon_g=\sqrt{\epsilon_\parallel\epsilon_\perp}.
\end{equation}
Thus $s$ sets the depth of the field, and $\epsilon_g$ sets the strength of bulk screening.

\section{One round trip}

Inside the cap let $\phi=Ae^{-\kappa z}+Be^{\kappa z}$. The first term decays away from the charge; the second is the part returned by the top face. Above the cap the potential must vanish at infinity, so $\phi=Ce^{-q(z-d)}$. Continuity of the potential and of the normal displacement at $z=d$ gives
\begin{align}
Ae^{-\kappa d}+Be^{\kappa d}&=C,\\
\epsilon_g\left(Ae^{-\kappa d}-Be^{\kappa d}\right)&=\epsilon_t C,
\end{align}
where a common factor $q$ has been divided out of the second line. Insert $C$ from the first line into the second and collect the terms in $A$ and $B$:
\begin{equation}
(\epsilon_g-\epsilon_t)Ae^{-\kappa d}=(\epsilon_g+\epsilon_t)Be^{\kappa d}.
\end{equation}
Hence
\begin{equation}
\frac{B}{A}=rE,\qquad
r=\frac{\epsilon_g-\epsilon_t}{\epsilon_g+\epsilon_t},\qquad
E=e^{-2\kappa d}=e^{-2sqd}.
\label{eq:round}
\end{equation}
One factor $e^{-\kappa d}$ belongs to the way up and one to the way back. For a vacuum top $r>0$: the returned potential has the sign of the original one and raises it. A top medium with $\epsilon_t>\epsilon_g$ lowers it.

The cap can be described by a permittivity that depends on $q$. The displacement leaving the sheet upwards is
\begin{equation}
D_\uparrow=-\epsilon_0\epsilon_\perp\phi'(0^+)=\epsilon_0q\,\epsilon_g(A-B),
\end{equation}
while $\phi(0)=A+B$. Define $\epsilon_{\rm cap}=D_\uparrow/[\epsilon_0q\phi(0)]$. Then
\begin{equation}
\epsilon_{\rm cap}=\epsilon_g\frac{1-rE}{1+rE}
=\epsilon_g\left[1-2rE+2r^2E^2+O(E^3)\right].
\label{eq:cap}
\end{equation}

Below the sheet lies a thick substrate with bulk effective permittivity $\epsilon_s$. By the same definition it carries away $D_\downarrow=\epsilon_0q\epsilon_s\phi(0)$. Gauss's law, $D_\uparrow+D_\downarrow=\sigma$, gives
\begin{equation}
\phi(0)=\frac{\sigma}{\epsilon_0q(\epsilon_{\rm cap}+\epsilon_s)}.
\label{eq:phi}
\end{equation}

\section{Leading term and first correction}

Let $\phi_\infty$ be the sheet potential under an infinitely thick cap, for which $E=0$ and $\epsilon_{\rm cap}=\epsilon_g$. To compare with it, put the sum in \eqref{eq:phi} over a common denominator:
\begin{align}
\epsilon_{\rm cap}+\epsilon_s
&=\frac{\epsilon_g(1-rE)+\epsilon_s(1+rE)}{1+rE}\nonumber\\
&=(\epsilon_g+\epsilon_s)\frac{1-rr_sE}{1+rE},
\qquad r_s=\frac{\epsilon_g-\epsilon_s}{\epsilon_g+\epsilon_s}.
\end{align}
It follows that
\begin{equation}
\frac{\phi(0)}{\phi_\infty}=\frac{1+rE}{1-rr_sE}
=1+r(1+r_s)E+O(E^2).
\label{eq:ratio}
\end{equation}
The denominator accounts for repeated trips: returned field is reflected at the substrate and sent up again. If the substrate is also hBN, then $\epsilon_s=\epsilon_g$ and $r_s=0$. Nothing is reflected at the sheet, and within this model the first correction is the whole correction:
\begin{equation}
\frac{\phi(0)}{\phi_\infty}=1+rE .
\label{eq:exact}
\end{equation}

For any positive $\epsilon_t$ one has $|r|\le1$, the value $r=-1$ being the limit of a metal. With an hBN substrate, $E$ is therefore a bound on the relative error of the potential, whatever such medium lies on top. This is the reason for placing the criterion on $E$. The bound does not carry over to every substrate. For a suspended channel with vacuum above the cap and below the sheet, $r_s=r$, and the coefficient $r(1+r)$ exceeds 1 when $r=0.67$.

\section{The layer number}

Let the cap have $N$ layers of thickness $c$, so $d=Nc$. Setting $E$ equal to the limit $\eta$ and taking the logarithm gives
\begin{equation}
2sqN^*c=\ln\frac1\eta
\quad\Longrightarrow\quad
N^*=\frac{\ln(1/\eta)}{2qc}\sqrt{\frac{\epsilon_\perp}{\epsilon_\parallel}} .
\label{eq:N}
\end{equation}

Rough static values for hBN are $\epsilon_\parallel=6.9$, $\epsilon_\perp=3.8$ and $c=0.333$ nm. They give $s=1.3475$ and $\epsilon_g=5.12$. With $1/q=1.5$ nm and $\eta=0.05$,
\begin{equation}
N^*=\frac{2.9957\times1.5\ \mathrm{nm}}{2\times1.3475\times0.333\ \mathrm{nm}}=5.01,
\qquad d^*=1.67\ \mathrm{nm}.
\end{equation}
As a test, the Gauss equation was solved on a grid with 60 cells per layer, an hBN substrate and a metal on the cap, a case in which the potential deficit equals $E$. The first grid thickness with a deficit below 5 percent was 5.017 layers, which agrees with \eqref{eq:N} to within one cell.

The round-trip factor is 9.1 percent for four layers, 5.02 percent for five and 2.8 percent for six. Read to the last digit, five layers just miss a strict 5 percent limit. The input does not support that reading. Since $N^*$ varies as $(\epsilon_\parallel/\epsilon_\perp)^{-1/2}$, raising the permittivity ratio by 10 percent gives 4.77 layers and lowering it by 10 percent gives 5.28. The justified statement is ``about five''. If a whole number must satisfy the limit throughout this range, it is six. The 10 percent range is an assumption, and reported values spread further: static permittivities of 7.04 and 5.09 give 5.74 layers, and 6.9 and 3.4 give 4.74. Six layers still cover these static sets.

The anisotropy decides the matter. With $s=1$ and the same thickness, five layers would leave a factor of 10.9 percent.

\section{What five layers do to the potential}

For five layers, $d=1.665$ nm and $E=0.0502$. With vacuum above, $r=(5.121-1)/(5.121+1)=0.673$. On an hBN substrate, \eqref{eq:exact} gives a potential error of
\begin{equation}
rE=0.673\times0.0502=3.4\ \%
\end{equation}
relative to an infinitely thick cap. The grid solution gives the same value. It also gives $-3.0$ percent for a top medium of permittivity 20 and $-5.0$ percent for a metal, in agreement with $rE$ in sign and size. The metal reaches the bound.

The permittivity of the cap itself is further from bulk. The first-order deficit in \eqref{eq:cap} is $2rE=6.8$ percent; the full expression gives 6.5 percent, or $\epsilon_{\rm cap}=4.79$ instead of 5.12. The potential error is about half as large because the hBN substrate, which is already bulk, carries half of the flux in the reference state.

A substrate with the permittivity of SiO$_2$, taken as 3.9, shows the first correction at work when it is not the whole answer. Here $r_s=(5.121-3.9)/(5.121+3.9)=0.135$, and \eqref{eq:ratio} gives to first order $0.6732\times1.1353\times0.05021=3.84$ percent. The full result is 3.86 percent. Repeated trips hardly matter, since each costs a further factor $rr_sE$, less than half a percent.

\section{The opposite limit: long waves}

The first terms of the expansion in \eqref{eq:cap} no longer suffice when $\kappa d$ is small, because $E$ then approaches 1. To treat that limit, insert $r$ into \eqref{eq:cap} and multiply numerator and denominator by $\epsilon_g+\epsilon_t$:
\begin{equation}
\epsilon_{\rm cap}=\epsilon_g\,
\frac{\epsilon_g(1-E)+\epsilon_t(1+E)}{\epsilon_g(1+E)+\epsilon_t(1-E)}
=\epsilon_g\,\frac{\epsilon_t+\epsilon_gT}{\epsilon_g+\epsilon_tT},
\end{equation}
with $T=(1-E)/(1+E)=\tanh\kappa d$. For small $\kappa d$, $T\simeq\kappa d$, and expansion to first order gives
\begin{equation}
\epsilon_{\rm cap}\simeq\epsilon_t+\kappa d\,\frac{\epsilon_g^2-\epsilon_t^2}{\epsilon_g}
=\epsilon_t+qd\left(\epsilon_\parallel-\frac{\epsilon_t^2}{\epsilon_\perp}\right).
\end{equation}
The last step uses $s\epsilon_g=\epsilon_\parallel$ and $s/\epsilon_g=1/\epsilon_\perp$. At long wavelength the leading term is the medium above, and the cap is the correction. On an hBN substrate the potential error tends to $r$ as $q\to0$. Unless $|r|$ itself is below the tolerance, which for 5 percent means $\epsilon_t$ between about 4.6 and 5.7, a fixed number of layers is thus never bulk-like for all wavevectors. By \eqref{eq:N}, the number required grows in proportion to $1/q$: at $1/q=5$ nm it is 16.7 layers.

\section{An inverse wavevector is not a distance}

A point charge $Q$ contains all wavevectors, including the long waves that see the vacuum. Take the hBN substrate again. Each Fourier component of the potential is $Q(1+rE)/(2\epsilon_0\epsilon_gq)$. Integration over the direction of the wavevector produces the Bessel function $J_0$, so at in-plane distance $\rho$
\begin{equation}
\phi(\rho)=\frac{Q}{4\pi\epsilon_0\epsilon_g}\int_0^\infty J_0(q\rho)\left(1+re^{-2sdq}\right)dq .
\end{equation}
The integral $\int_0^\infty J_0(q\rho)e^{-aq}dq=1/\sqrt{\rho^2+a^2}$, used with $a=0$ and with $a=2sd$, gives
\begin{equation}
\phi(\rho)=\frac{Q}{4\pi\epsilon_0\epsilon_g}
\left[\frac1\rho+\frac{r}{\sqrt{\rho^2+(2sd)^2}}\right].
\end{equation}
The top face acts as one image charge at the stretched distance $2sd$. Relative to bulk, the error is
\begin{equation}
\frac{r\rho}{\sqrt{\rho^2+(2sd)^2}}
\simeq\frac{r\rho}{2sd}\left[1-\frac12\left(\frac{\rho}{2sd}\right)^2\right]
\qquad(\rho\ll2sd).
\end{equation}

For five layers $2sd=4.49$ nm. At $\rho=1.5$ nm the leading term is $0.673\times1.5/4.49=22.5$ percent, and the bracket lowers it to 21.2 percent; the full expression gives 21.3 percent. The error falls only as $1/d$, not exponentially. Bringing it to 5 percent at this distance would take about 22 layers. The five-layer estimate therefore applies to the potential at one wavevector, such as the one that scatters a carrier with a given momentum transfer, and not to the potential at a given separation. A scattering rate at this momentum transfer, going as the square of the potential, has about twice its relative error. A thermally averaged rate also contains small momentum transfers. For a charged impurity in the plane, a mass of $0.5\,m_e$, 300 K and no screening by free carriers, it is off by about 13 percent for five layers and 11 percent for six.

\section{A real channel}

The example has the regime of monolayer MoS$_2$ on thick hBN under a thin hBN cap. The permittivities and the channel data below are rough typical values. Four idealizations deserve a number.

\textit{Layers instead of a continuum.} Replace each hBN layer by a polarizable slab and a vacuum gap of 0.0555 nm. Slab permittivities of 8.08 in the plane and 8.64 across it keep the averages at 6.9 and 3.8. The decay calculated for this stack puts the crossing at 5.01 layers, as in the continuum. This covers layering of this kind, not the local fields of individual atoms.

\textit{Static response.} If the charge varies too fast for the lattice to follow, the high-frequency permittivities apply. Rough values of 4.9 and 3.0 move the crossing to 5.28 layers; another reported pair, 4.95 and 4.10, moves it to 6.14. Between the two limits lie the phonon bands of hBN, near 800 cm$^{-1}$ and from about 1370 to 1610 cm$^{-1}$. There one permittivity is negative, $s$ is nearly imaginary, the field hardly decays in the cap, and the criterion does not apply.

\textit{Contact between charge and hBN.} The charge sits near the middle of the channel, roughly 0.33 nm from the hBN on either side. With this spacing treated as vacuum, the potential error of the five-layer cap falls from 3.4 to 1.5 percent. Here and below, the reference is an infinitely thick cap with the same spacing and the same channel.

\textit{Response of the channel.} Let the channel answer a potential $\phi$ with the induced charge density $-\epsilon_0P\phi$, and let its surroundings carry away the displacement $\epsilon_0Y\phi$. Then $\phi=\sigma/[\epsilon_0(Y+P)]$. With $Y_N$ for the finite cap and $Y_\infty$ for the thick one, the relative error is
\begin{equation}
\frac{Y_\infty+P}{Y_N+P}-1=\frac{Y_\infty-Y_N}{Y_N+P}.
\end{equation}
A positive $P$ dilutes the error without changing the decay in the cap. For a polarizable sheet with screening length $r_0$ in vacuum, $P=2r_0q^2$. A rough $r_0=4$ nm gives $P=3.56$ nm$^{-1}$ and an error of 0.7 percent.

Free carriers add to $P$. In the nondegenerate long-wave limit a density $n$ contributes $ne^2/(\epsilon_0k_BT)$, which is 7.0 nm$^{-1}$ at $10^{12}$ cm$^{-2}$ and 300 K. For a mass of $0.5\,m_e$ and fourfold degeneracy, $n$ is 0.09 of the density of states times $k_BT$, so the nondegenerate form is reasonable. The error becomes 0.35 percent. At finite $q$ the wave nature of the carriers weakens their response, so this contribution is an upper limit, and the error in this model lies between 0.35 and 0.7 percent. The model understates the error, because it fills the spacing with vacuum while the real channel also polarizes across its plane. A uniform slab 0.61 nm thick with rough permittivities of 15.5 in the plane and 6.2 across it, with the charge at its middle, gives 1.6 percent without carriers and about 1 percent with them.

For this channel, then, the 5 percent criterion is conservative as a statement about the potential at $1/q=1.5$ nm. As a design rule, five to six hBN layers suffice at that wavevector or larger ones, for static fields and an hBN substrate. To keep $E$ at the same limit for smaller wavevectors, the cap must be thicker in proportion to $1/q$. The potential in a doped channel can demand less, because free carriers also screen the long waves. The printed values behind most of these estimates are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
in-plane permittivity (rough, static): 6.9
out-of-plane permittivity (rough, static): 3.8
layer thickness: 0.333 nm
inverse wavevector: 1.5 nm; q = 0.6667 1/nm
round-trip limit: 5.0 %; ln(1/limit) = 2.9957
anisotropy factor s: 1.3475
decay constant s q: 0.8983 1/nm
bulk effective permittivity eps_g: 5.121
reflection r at vacuum: 0.6732
thickness at the limit: 1.667 nm
layers at the limit: 5.007
layers at the limit from grid solution: 5.017
isotropic shortcut: 2.247 nm, 6.75 layers
round-trip factor, 4 layers: 9.13 %
round-trip factor, 5 layers: 5.02 %
round-trip factor, 6 layers: 2.76 %
round-trip factor, 7 layers: 1.52 %
isotropic factor, 5 layers: 10.86 %
layers, permittivity ratio +10 %: 4.77
layers, permittivity ratio -10 %: 5.28
high-frequency permittivities (rough): 4.9, 3.0
layers, high-frequency: 5.28
layers at 1/q = 5 nm: 16.7
five-layer cap thickness: 1.665 nm
five-layer cap permittivity: 4.786
cap permittivity deficit: 6.54 %
potential error, vacuum top: 3.38 %
potential error, top permittivity 20: -2.97 %
potential error, metal top: -5.02 %
SiO2-like substrate permittivity: 3.9
potential error, SiO2-like substrate: 3.86 %
point charge, image path 2 s d: 4.487 nm
point charge, error at 1.5 nm distance: 21.3 %
point charge, layers for 5 % error there: 22.4
discrete stack, vacuum gap per layer: 0.0555 nm
discrete stack, slab permittivities: 8.08, 8.64
discrete stack, layers at the limit: 5.014
channel mid-plane to hBN spacing (rough): 0.333 nm
potential error with spacing: 1.48 %
channel screening length (rough): 4.0 nm
channel polarization term: 3.56 1/nm
potential error with spacing and polarization: 0.71 %
carriers: 1.0e+12 cm^-2 at 300 K
carrier mass (rough): 0.5 m_e; spin-valley degeneracy 4
density / (density of states x kT): 0.093
free-carrier term, long-wave limit: 7.00 1/nm
potential error with carriers added: 0.35 %
\end{verbatim}
